# Green's function and perfect transmission of a one-dimensional massless Dirac particle: test program

```python
"""
Result under test: for H = v sigma_x p + V(x) (V multiplies the identity), the
retarded Green's function is
  G(x,x';E) = -(i/hv) P_s exp(i s phi),  s = sign(x-x'),  P_s = (1+s sigma_x)/2,
  phi(x,x') = integral from x' to x of (E-V)/hv,   hv = hbar*v,
so i*hv*G between right-moving spinors is a pure phase for x > x'.
Symbols: energies in eV, lengths in nm; m(x) is a mass term m sigma_z;
eta is an imaginary part of the energy; a is a lattice spacing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded

velocity = 1.0e6                                     # m/s
hbar_eVs = const.hbar / const.e
hv = hbar_eVs * velocity * 1e9                       # eV nm
energy, V0, half_width, edge = 0.1, 0.3, 25.0, 8.0
x_left, x_right = -100.0, 100.0
length = x_right - x_left
sigma_x = np.array([[0, 1], [1, 0]], complex)


def shape(x):
    return 0.5 * (np.tanh((x + half_width) / edge)
                  - np.tanh((x - half_width) / edge))


def barrier(x):
    return V0 * shape(x)


def barrier_integral(x):
    """Antiderivative of the barrier."""
    up, down = (x + half_width) / edge, (x - half_width) / edge
    return 0.5 * V0 * edge * (np.logaddexp(up, -up) - np.logaddexp(down, -down))


def phase(x, xp, E):
    return (E * (x - xp) - barrier_integral(x) + barrier_integral(xp)) / hv


# --- 1. Green's function formula against direct inversion of E + i eta - H
eta, center, spread = 0.04, -30.0, 3.0
spinor = np.array([1.0, 0.5j])
targets = (-60.0, -33.0, -28.0, 0.0, 30.0, 60.0)
nodes, weights = np.polynomial.legendre.leggauss(120)


def source(x):
    return np.exp(-0.5 * ((x - center) / spread) ** 2)


def predicted_response(x):
    """Integral of the Green's function formula over the source."""
    low, high = center - 25.0, center + 25.0
    cut = min(max(x, low), high)
    result = np.zeros(2, complex)
    for s, start, stop in ((1, low, cut), (-1, cut, high)):
        xp = 0.5 * (stop - start) * nodes + 0.5 * (stop + start)
        wave = np.exp(1j * s * phase(x, xp, energy + 1j * eta))
        total = 0.5 * (stop - start) * np.sum(weights * wave * source(xp))
        projector = 0.5 * (np.eye(2) + s * sigma_x)
        result += -1j / hv * total * (projector @ spinor)
    return result


def resolvent_error(box, n_grid):
    """Largest relative deviation from the inverse in a periodic box."""
    dx = box / n_grid
    grid = (np.arange(n_grid) - n_grid // 2) * dx
    k_grid = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
    k_matrix = np.fft.ifft(k_grid[:, None] * np.fft.fft(np.eye(n_grid), axis=0),
                           axis=0)
    H = hv * np.kron(sigma_x, k_matrix) + np.kron(np.eye(2), np.diag(barrier(grid)))
    response = np.linalg.solve((energy + 1j * eta) * np.eye(2 * n_grid) - H,
                               np.kron(spinor, source(grid))).reshape(2, n_grid)
    worst = 0.0
    for target in targets:
        j = int(np.argmin(abs(grid - target)))
        worst = max(worst, np.max(abs(predicted_response(grid[j]) - response[:, j])))
    return worst / np.max(abs(response))


# Waves that leave a periodic box re-enter on the other side, damped by eta.
boxes = ((300.0, 401), (450.0, 601))
box_errors = [resolvent_error(box, n_grid) for box, n_grid in boxes]
farthest = max(targets) - center
image_sizes = [np.exp(-eta * (box - farthest) / hv) for box, _ in boxes]
assert box_errors[1] < 1e-6
assert box_errors[0] > 100 * box_errors[1]


# --- 2. Scattering amplitudes by integrating the Dirac equation
def scatter(potential, mass, E):
    """Transmission and reflection amplitudes for a wave incident from the left."""
    def rhs(x, psi):
        top = (E - potential(x) - mass(x)) * psi[0]
        bottom = (E - potential(x) + mass(x)) * psi[1]
        return np.array([bottom, top]) * 1j / hv
    start = np.array([1, 1], complex) / np.sqrt(2)
    sol = solve_ivp(rhs, (x_right, x_left), start, method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=2.0)
    assert sol.success
    upper, lower = sol.y[:, -1]
    right, left = (upper + lower) / np.sqrt(2), (upper - lower) / np.sqrt(2)
    return 1 / right, left / right


def zero(x):
    return 0.0


potentials = [barrier,
              lambda x: 3.0 * shape(x),
              lambda x: -1.0 * shape(x),
              lambda x: 0.5 * shape(x) * (1 + 0.5 * np.sin(x / 7) + x / 60)]
ode_error, ode_reflection = 0.0, 0.0
for potential in potentials:
    area = quad(potential, x_left, x_right, limit=300, epsabs=1e-10, epsrel=1e-11)[0]
    t_ode, r_ode = scatter(potential, zero, energy)
    expected = np.exp(1j * (energy * length - area) / hv)
    ode_error = max(ode_error, abs(t_ode - expected))
    ode_reflection = max(ode_reflection, abs(r_ode) ** 2)
assert ode_error < 1e-6 and ode_reflection < 1e-12


# --- 3. Half-filled chain with exact leads: Caroli and Fisher-Lee on a lattice
def chain(a, potential, E, loss=0.0):
    """i*Gamma*G(n,first site), with the fast factor exp(i pi n/2) removed."""
    n_bonds = int(round(length / a))
    n = np.arange(n_bonds + 1)
    sites = x_left + a * n
    hop = hv / (2 * a)
    ka = np.arccos(-E / (2 * hop))
    bands = np.full((3, n_bonds + 1), hop, complex)
    bands[1] = E + 1j * loss - potential(sites)
    bands[1, 0] += hop * np.exp(1j * ka)
    bands[1, -1] += hop * np.exp(1j * ka)
    unit = np.zeros(n_bonds + 1, complex)
    unit[0] = 1
    column = solve_banded((1, 1), bands, unit)
    gamma = 2 * hop * np.sin(ka)
    return 1j * gamma * column * np.exp(-0.5j * np.pi * (n % 4))


phi = phase(x_right, x_left, energy)
amplitude = np.exp(1j * phi)
spacings = (0.4, 0.2, 0.1)
phase_errors, chain_losses = [], []
for a in spacings:
    end = chain(a, barrier, energy)[-1]
    phase_errors.append(abs(np.angle(end / amplitude)))
    chain_losses.append(abs(1 - abs(end) ** 2))
assert max(chain_losses) < 1e-9
assert phase_errors[-1] < 5e-3
for coarse, fine in zip(phase_errors, phase_errors[1:]):
    assert abs(coarse / fine - 4) < 0.2

fine_column = chain(0.1, barrier, energy)
density_ripple = np.max(abs(abs(fine_column) ** 2 - 1))
assert density_ripple < 2e-3          # lattice velocity differs from v at order a^2

step = 1e-3
above = chain(0.1, barrier, energy + step)[-1]
below = chain(0.1, barrier, energy - step)[-1]
delay_chain = hbar_eVs * np.angle(above / below) / (2 * step) * 1e15
delay = length * 1e-9 / velocity * 1e15
assert abs(delay_chain / delay - 1) < 2e-3

# --- 4. Neglected effects: finite lifetime, sharp edges on a lattice, mass
lifetime = 1e-12
coherent = np.exp(-length * 1e-9 / (velocity * lifetime))
coherent_chain = abs(chain(0.1, barrier, energy, hbar_eVs / (2 * lifetime))[-1]) ** 2
assert abs(coherent_chain / coherent - 1) < 2e-3


def sharp(x):
    return np.where(abs(x) < half_width, V0, 0.0)


sharp_max, sharp_estimate = [], []
for a in spacings:
    scan = [1 - abs(chain(a, sharp, E)[-1]) ** 2 for E in np.linspace(0.08, 0.13, 26)]
    sharp_max.append(max(scan))
    sharp_estimate.append((V0 * a / hv) ** 2)
    assert abs(sharp_max[-1] / sharp_estimate[-1] - 1) < 0.1


def window(x):
    return np.exp(-(x / 60.0) ** 4)


fine_x = np.linspace(x_left, x_right, 40001)
born_integrand = window(fine_x) * np.exp(2j * phase(fine_x, x_left, energy))
born_unit = -1j / hv * trapezoid(born_integrand, fine_x)
r_small = scatter(barrier, lambda x: 1e-3 * window(x), energy)[1]
assert abs(r_small / (1e-3 * born_unit) - 1) < 0.01
mass = 5e-3
t_mass, r_mass = scatter(barrier, lambda x: mass * window(x), energy)
R_mass, R_born = abs(r_mass) ** 2, abs(mass * born_unit) ** 2
assert abs(R_mass / R_born - 1) < 0.1        # higher orders in the mass remain
assert abs(abs(t_mass) ** 2 + R_mass - 1) < 1e-7

mass_height = 0.02
mass_area = quad(lambda x: mass_height * shape(x), x_left, x_right, limit=300)[0]
T_mass_barrier = abs(scatter(zero, lambda x: mass_height * shape(x), 0.0)[0]) ** 2
T_mass_formula = 1 / np.cosh(mass_area / hv) ** 2
assert abs(T_mass_barrier - T_mass_formula) < 1e-6

# --- Printed numbers
area = barrier_integral(x_right) - barrier_integral(x_left)
print(f"velocity v = {velocity:.1e} m/s")
print(f"hbar v = {hv:.5f} eV nm")
print(f"energy E = {energy:.2f} eV, barrier height V0 = {V0:.2f} eV")
print(f"half width w = {half_width:.0f} nm, edge length d = {edge:.0f} nm")
print(f"contact separation L = {length:.0f} nm")
print(f"barrier area = {area:.4f} eV nm")
print(f"free phase E L/hv = {energy * length / hv:.4f} rad")
print(f"barrier phase -area/hv = {-area / hv:.4f} rad")
print(f"total phase phi = {phi:.4f} rad")
print(f"amplitude i hv G: real {amplitude.real:.4f}, imaginary {amplitude.imag:.4f}")
print(f"|G++| = 1/hv = {1 / hv:.4f} 1/(eV nm)")
print(f"delay L/v = {delay:.2f} fs, from chain (a = 0.1 nm) {delay_chain:.2f} fs")
for (box, _), err, image in zip(boxes, box_errors, image_sizes):
    print(f"resolvent test, box {box:.0f} nm: error {err:.1e}, image factor {image:.1e}")
print(f"Dirac integration, 4 potentials: largest error of t = {ode_error:.1e}")
print(f"Dirac integration, 4 potentials: largest reflection = {ode_reflection:.1e}")
for a, err, lost in zip(spacings, phase_errors, chain_losses):
    print(f"chain a = {a:.1f} nm: phase error {err:.2e} rad, |1-T| = {lost:.1e}")
print(f"chain a = 0.1 nm: largest density deviation = {density_ripple:.1e}")
for a, found, est in zip(spacings, sharp_max, sharp_estimate):
    print(f"sharp edges a = {a:.1f} nm: max R = {found:.5f}, (V0 a/hv)^2 = {est:.5f}")
print(f"lifetime = {lifetime * 1e12:.1f} ps: coherent fraction formula {coherent:.4f}")
print(f"coherent fraction from chain = {coherent_chain:.4f}")
print(f"residual mass = {mass * 1e3:.1f} meV: R integrated = {R_mass:.5f}")
print(f"residual mass: R first order = {R_born:.5f}")
print(f"mass barrier height = {mass_height * 1e3:.0f} meV, area = {mass_area:.4f} eV nm")
print(f"mass barrier at E = 0: T integrated = {T_mass_barrier:.5f}")
print(f"mass barrier at E = 0: T formula = {T_mass_formula:.5f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
velocity v = 1.0e+06 m/s
hbar v = 0.65821 eV nm
energy E = 0.10 eV, barrier height V0 = 0.30 eV
half width w = 25 nm, edge length d = 8 nm
contact separation L = 200 nm
barrier area = 15.0000 eV nm
free phase E L/hv = 30.3853 rad
barrier phase -area/hv = -22.7890 rad
total phase phi = 7.5963 rad
amplitude i hv G: real 0.2548, imaginary 0.9670
|G++| = 1/hv = 1.5193 1/(eV nm)
delay L/v = 200.00 fs, from chain (a = 0.1 nm) 200.03 fs
resolvent test, box 300 nm: error 3.7e-06, image factor 2.9e-06
resolvent test, box 450 nm: error 4.1e-10, image factor 3.2e-10
Dirac integration, 4 potentials: largest error of t = 1.2e-09
Dirac integration, 4 potentials: largest reflection = 0.0e+00
chain a = 0.4 nm: phase error 1.34e-02 rad, |1-T| = 1.3e-15
chain a = 0.2 nm: phase error 3.33e-03 rad, |1-T| = 1.1e-15
chain a = 0.1 nm: phase error 8.31e-04 rad, |1-T| = 6.7e-15
chain a = 0.1 nm: largest density deviation = 3.4e-04
sharp edges a = 0.4 nm: max R = 0.03276, (V0 a/hv)^2 = 0.03324
sharp edges a = 0.2 nm: max R = 0.00827, (V0 a/hv)^2 = 0.00831
sharp edges a = 0.1 nm: max R = 0.00207, (V0 a/hv)^2 = 0.00208
lifetime = 1.0 ps: coherent fraction formula 0.8187
coherent fraction from chain = 0.8186
residual mass = 5.0 meV: R integrated = 0.01883
residual mass: R first order = 0.01913
mass barrier height = 20 meV, area = 1.0000 eV nm
mass barrier at E = 0: T integrated = 0.17450
mass barrier at E = 0: T formula = 0.17450
ALL CHECKS PASSED
```
